**Dipole fluctuations against static response in a harmonic ionic crystal**

For a classical harmonic crystal at zero macroscopic field, the program tests \(\chi_{ab}=\mathrm{cov}(M_a,M_b)/(\varepsilon_0Vk_BT)=[Z^TK^+Z]_{ab}/(\varepsilon_0V)\). Here \(M\) is the cell dipole, \(Z\) the Born charges, \(K^+\) the pseudo-inverse of the zero-field force constants and \(V\) the cell volume. It asserts that Boltzmann sampling agrees with static force balance, both for the full tensor of a random low-symmetry crystal and for a 48-atom spring model of rutile TiO2 along c. The rutile samples at 100, 300 and 900 K give \(\chi\) between 163.0 and 163.7, each with a standard error of about 0.4, against 163.44 from the static field. Further assertions cover the elimination of the electrons, the independence of the masses, the variance at zero displacement field and the ratio of longitudinal to transverse frequency. For a quantum oscillator the program asserts that the static response keeps its classical value while the variance exceeds the classical one, by 45 % at 100 K for the transverse polar mode (zero field). With an assumed quartic term in each cell, and the cells treated as independent, the fluctuation formula still matches the field response, but the permittivity falls from 172 to 146 at 300 K.

## Verification by program

```python
"""
Result under test: for a classical harmonic ionic crystal at zero macroscopic field
    chi_ab = cov(M_a, M_b) / (eps0 V kB T) = [Z^T K^+ Z]_ab / (eps0 V),
    eps_static = eps_inf + chi,
so chi does not depend on temperature and equals the static linear response.
M = Z^T u : cell dipole       u : ionic displacements      Z : Born charges
K : force constants at E = 0  K^+ : pseudo-inverse         V : cell volume
eps_inf : clamped-ion permittivity (electrons only)
Example: displacements along c in rutile TiO2, rough model parameters.
"""
import itertools
import numpy as np
from scipy import constants as sc
from scipy.optimize import brentq

rng = np.random.default_rng(20)
kB, eps0, e, hbar = sc.k, sc.epsilon_0, sc.e, sc.hbar
ANG = 1e-10


def sample_dipoles(K, Z, kT, burn, sweeps, walkers=3000):
    """Boltzmann sampling, one coordinate at a time from its conditional law.
    Returns covariance of M, its standard error, and the last snapshot of M."""
    n = len(K)
    x = np.zeros((n, walkers))
    second = np.zeros((Z.shape[1], Z.shape[1], walkers))
    first = np.zeros((Z.shape[1], walkers))
    for sweep in range(burn + sweeps):
        for i in range(n):
            noise = rng.standard_normal(walkers) * np.sqrt(kT / K[i, i])
            x[i] += noise - (K[i] @ x) / K[i, i]
        if sweep >= burn:
            M = Z.T @ x
            second += M[:, None, :] * M[None, :, :]
            first += M
    second /= sweeps
    mean = first.mean(axis=1) / sweeps
    cov = second.mean(axis=2) - np.outer(mean, mean)
    return cov, second.std(axis=2) / np.sqrt(walkers), M


def static_response(K, Z):
    """Dipole per unit field from force balance K u = Z E."""
    return Z.T @ np.linalg.lstsq(K, Z, rcond=1e-10)[0]


def mode_data(K, Z, masses):
    """Squared frequencies and mode dipoles from the mass-weighted matrix."""
    root = np.sqrt(masses)
    w2, vec = np.linalg.eigh(K / np.outer(root, root))
    return w2, vec.T @ (Z / root[:, None])


# ---- Electrons eliminated: total response = clamped-ion part + lattice part
G = rng.standard_normal((9, 9))
H = G @ G.T + np.eye(9)
q = rng.standard_normal(9)
A, C, B = H[:5, :5], H[:5, 5:], H[5:, 5:]
born = q[:5] - C @ np.linalg.solve(B, q[5:])
K_ion = A - C @ np.linalg.solve(B, C.T)
total = q @ np.linalg.solve(H, q)
split = q[5:] @ np.linalg.solve(B, q[5:]) + born @ np.linalg.solve(K_ion, born)
assert abs(total - split) < 1e-8 * abs(total)

# ---- Full tensor on a random low-symmetry crystal of 4 ions (reduced units)
shift = np.tile(np.eye(3), (4, 1)) / 2.0
P = np.eye(12) - shift @ shift.T
G = rng.standard_normal((12, 12))
K_rand = P @ (G @ G.T / 12 + 0.5 * np.eye(12)) @ P
Z_rand = P @ rng.standard_normal((12, 3))
resp = static_response(K_rand, Z_rand)
for kT in (0.3, 2.0):
    cov, err, _ = sample_dipoles(K_rand, Z_rand, kT, 100, 150)
    assert np.all(np.abs(cov - kT * resp) < 5 * err)
    assert np.max(err) < 0.02 * np.max(np.abs(cov))
for trial in range(2):
    masses = np.repeat(rng.uniform(1, 10, 4), 3)
    w2, p = mode_data(K_rand, Z_rand, masses)
    keep = w2 > 1e-9
    assert keep.sum() == 9
    mode_sum = (p[keep].T / w2[keep]) @ p[keep]
    assert np.allclose(mode_sum, resp, rtol=1e-8, atol=1e-8)

# ---- Rutile model: rough lattice data, round effective springs along c
a_len, c_len, x_ox = 4.59, 2.96, 0.305
Z_ti, eps_inf = 7.5, 8.4
k_eq, k_ap, k_titi = 6.0, 4.0, 20.0
V_cell = a_len**2 * c_len * ANG**3
basis = np.array([[0, 0, 0], [.5, .5, .5],
                  [x_ox, x_ox, 0], [-x_ox, -x_ox, 0],
                  [.5 + x_ox, .5 - x_ox, .5], [-.5 - x_ox, -.5 + x_ox, -.5]])
lengths = np.array([a_len, a_len, c_len])
bonds = []
for s, t in itertools.product((0, 1), (2, 3, 4, 5)):
    for R in itertools.product(range(-2, 3), repeat=3):
        d = (basis[t] + np.array(R) - basis[s]) * lengths
        if np.linalg.norm(d) < 2.2:
            bonds.append((s, t, R, k_ap if abs(d[2]) < 0.1 else k_eq))
n_eq = sum(b[3] == k_eq for b in bonds)
n_ap = sum(b[3] == k_ap for b in bonds)
assert (n_eq, n_ap) == (8, 4)
bonds += [(s, s, (0, 0, 1), k_titi) for s in (0, 1)]


def build_crystal(dims):
    """Force constants (N/m) and Born charges (C) of a periodic supercell."""
    cells = list(itertools.product(*map(range, dims)))
    number = {cell: i for i, cell in enumerate(cells)}
    K = np.zeros((6 * len(cells), 6 * len(cells)))
    for cell in cells:
        for s, t, R, k in bonds:
            other = tuple((cell[j] + R[j]) % dims[j] for j in range(3))
            i, j = 6 * number[cell] + s, 6 * number[other] + t
            K[i, i] += k
            K[j, j] += k
            K[i, j] -= k
            K[j, i] -= k
    charges = np.array([Z_ti] * 2 + [-Z_ti / 2] * 4) * e
    return K, np.tile(charges, len(cells))[:, None]


kappa = 8 * k_eq + 4 * k_ap
chi = (2 * Z_ti * e)**2 / (eps0 * V_cell * kappa)
eps_s = eps_inf + chi
K1, Z1 = build_crystal((1, 1, 1))
K8, Z8 = build_crystal((2, 2, 2))
assert np.sum(np.linalg.eigvalsh(K8) < 1e-9) == 1
chi_1 = static_response(K1, Z1)[0, 0] / (eps0 * V_cell)
chi_8 = static_response(K8, Z8)[0, 0] / (eps0 * 8 * V_cell)
assert abs(chi_1 / chi - 1) < 1e-8 and abs(chi_8 / chi - 1) < 1e-8

print("INPUTS (rough rutile TiO2, c axis; springs chosen)")
print(f"a, c = {a_len}, {c_len} angstrom; oxygen parameter x = {x_ox}")
print(f"cell volume = {V_cell/ANG**3:.2f} angstrom^3")
print(f"Born charge Ti, O = {Z_ti}, {-Z_ti/2} e; eps_inf = {eps_inf}")
print(f"springs Ti-O equatorial, apical, Ti-Ti = {k_eq}, {k_ap}, {k_titi} N/m")
print(f"Ti-O bonds per cell: equatorial {n_eq}, apical {n_ap}")
print("STATIC RESPONSE")
print(f"polar stiffness kappa per cell = {kappa:.1f} N/m")
print(f"chi closed form = {chi:.2f}")
print(f"chi force balance, 6 atoms = {chi_1:.2f}; 48 atoms = {chi_8:.2f}")
print(f"static permittivity eps_s = {eps_s:.2f}")

# ---- Fluctuations at E = 0, 48-atom supercell
print("FLUCTUATIONS AT E = 0 (48 atoms)")
temperatures = (100.0, 300.0, 900.0)
for T in temperatures:
    cov, err, last = sample_dipoles(K8, Z8, kB * T, 60, 100)
    unit = eps0 * 8 * V_cell * kB * T
    chi_mc, chi_err = cov[0, 0] / unit, err[0, 0] / unit
    assert abs(chi_mc - chi_8) < 5 * chi_err and chi_err < 0.01 * chi_8
    rms = np.sqrt(cov[0, 0]) / (e * ANG)
    print(f"T = {T:.0f} K: rms M = {rms:.3f} e*angstrom, "
          f"chi = {chi_mc:.2f} +- {chi_err:.2f}")
block = 20
estimates = (last[0].reshape(-1, block)**2).mean(axis=1)
scatter = estimates.std() / estimates.mean()
assert abs(scatter / np.sqrt(2 / block) - 1) < 0.3
print(f"relative scatter of variance, {block} draws = {scatter:.3f}; "
      f"sqrt(2/N) = {np.sqrt(2/block):.3f}")
print(f"independent draws for 1 % error = {2/0.01**2:.0f}")

# ---- Same crystal at D = 0: depolarising field added
K_D = K1 + Z1 @ Z1.T / (eps0 * eps_inf * V_cell)
T = 300.0
cov, err, _ = sample_dipoles(K_D, Z1, kB * T, 400, 400)
unit = eps0 * V_cell * kB * T
chi_D, chi_D_err = cov[0, 0] / unit, err[0, 0] / unit
chi_D_formula = eps_inf - eps_inf**2 / eps_s
assert abs(chi_D - chi_D_formula) < 5 * chi_D_err
assert chi_D_err < 0.01 * chi_D
masses = np.array([47.867] * 2 + [15.999] * 4) * sc.atomic_mass
w2, p = mode_data(K1, Z1, masses)
omega_TO = np.sqrt(w2[np.argmax(p[:, 0]**2)])
w2, p = mode_data(K_D, Z1, masses)
omega_LO = np.sqrt(w2[np.argmax(p[:, 0]**2)])
assert abs((omega_LO / omega_TO)**2 / (eps_s / eps_inf) - 1) < 1e-8
print("BOUNDARY CONDITION D = 0 (6 atoms, 300 K)")
print(f"variance ratio chi_D sampled = {chi_D:.3f} +- {chi_D_err:.3f}")
print(f"chi_D formula = {chi_D_formula:.3f}")
print(f"TO frequency = {omega_TO/(2e12*np.pi):.2f} THz; "
      f"LO frequency = {omega_LO/(2e12*np.pi):.2f} THz")
print(f"(LO/TO)^2 = {(omega_LO/omega_TO)**2:.3f}; "
      f"eps_s/eps_inf = {eps_s/eps_inf:.3f}")

# ---- Quantum oscillator: variance and static response from diagonalization
print("NEGLECTED: QUANTUM STATISTICS OF THE POLAR MODE")
levels = 300
ladder = np.diag(np.sqrt(np.arange(1, levels)), 1)
position = (ladder + ladder.T) / np.sqrt(2)
H0 = np.diag(np.arange(levels) + 0.5)


def thermal_mean(H, operator, x):
    energy, vec = np.linalg.eigh(H)
    weight = np.exp(-x * (energy - energy[0]))
    diagonal = np.sum(vec * (operator @ vec), axis=0)
    return weight @ diagonal / weight.sum()


for T in temperatures:
    x = hbar * omega_TO / (kB * T)
    ratio = thermal_mean(H0, position @ position, x) * x
    force = 0.01
    response = thermal_mean(H0 - force * position, position, x) / force
    assert abs(ratio / (x / 2 / np.tanh(x / 2)) - 1) < 1e-6
    assert abs(response - 1) < 1e-6
    print(f"T = {T:.0f} K: hbar*omega/kT = {x:.3f}, variance "
          f"quantum/classical = {ratio:.3f}, response ratio = {response:.4f}")

# ---- Quartic term per cell, independent cells: energy kappa w^2/2 + g w^4/4
g_ev = 50.0
g = g_ev * e / ANG**4


def quartic_moments(T, force=0.0):
    width = np.sqrt(kB * T / kappa)
    w = np.linspace(-10, 10, 8001) * width
    weight = np.exp(-(kappa * w**2 / 2 + g * w**4 / 4 - force * w) / (kB * T))
    weight /= weight.sum()
    mean = weight @ w
    return mean, weight @ w**2 - mean**2


T_low = 3.0
exact_drop = 1 - quartic_moments(T_low)[1] * kappa / (kB * T_low)
first_order = 3 * g * kB * T_low / kappa**2
assert abs(exact_drop / first_order - 1) < 0.02
print("NEGLECTED: QUARTIC ANHARMONICITY (assumed constant, independent cells)")
print(f"quartic constant g = {g_ev:.0f} eV/angstrom^4 per cell")
for T in temperatures:
    variance = quartic_moments(T)[1]
    small = 1e-3 * np.sqrt(kappa * kB * T)
    slope = (quartic_moments(T, small)[0]
             - quartic_moments(T, -small)[0]) / (2 * small)
    assert abs(slope * kB * T / variance - 1) < 1e-4
    factor = variance * kappa / (kB * T)
    print(f"T = {T:.0f} K: rms w harmonic = "
          f"{np.sqrt(kB*T/kappa)/ANG:.4f} angstrom, "
          f"chi factor = {factor:.3f}, eps_s = {eps_inf+chi*factor:.1f}")
print(f"first-order drop 3 g kT/kappa^2 at 300 K = "
      f"{3*g*kB*300/kappa**2:.3f}")

# ---- Saturation in a strong static field, and thermal expansion
field = 1e8
push = 2 * Z_ti * e * field
w_lin = push / kappa
w_sat = brentq(lambda w: kappa * w + g * w**3 - push, 0, w_lin, xtol=1e-20)
assert 0 < w_sat < w_lin
P_lin = 2 * Z_ti * e * w_lin / V_cell
assert abs(P_lin / (eps0 * chi * field) - 1) < 1e-10
print("NEGLECTED: SATURATION AND THERMAL EXPANSION")
print(f"field = {field/1e8:.1f} MV/cm: w = {w_lin/ANG:.4f} angstrom, "
      f"lattice P = {P_lin*100:.2f} uC/cm2")
print(f"loss of P by quartic term, without thermal motion = {100*(1-w_sat/w_lin):.2f} %")
alpha_V, gruneisen, dT = 2.5e-5, 3.0, 300.0
V_ratio = np.exp(alpha_V * dT)
kappa_ratio = V_ratio**(-2 * gruneisen)
print(f"assumed expansion {alpha_V:.1e} 1/K, Gruneisen parameter {gruneisen}")
print(f"chi change for +{dT:.0f} K by expansion = "
      f"{100*(1/(V_ratio*kappa_ratio)-1):.2f} %")
print("PASS")
```

Output:

```
INPUTS (rough rutile TiO2, c axis; springs chosen)
a, c = 4.59, 2.96 angstrom; oxygen parameter x = 0.305
cell volume = 62.36 angstrom^3
Born charge Ti, O = 7.5, -3.75 e; eps_inf = 8.4
springs Ti-O equatorial, apical, Ti-Ti = 6.0, 4.0, 20.0 N/m
Ti-O bonds per cell: equatorial 8, apical 4
STATIC RESPONSE
polar stiffness kappa per cell = 64.0 N/m
chi closed form = 163.44
chi force balance, 6 atoms = 163.44; 48 atoms = 163.44
static permittivity eps_s = 171.84
FLUCTUATIONS AT E = 0 (48 atoms)
T = 100 K: rms M = 1.971 e*angstrom, chi = 163.48 +- 0.42
T = 300 K: rms M = 3.409 e*angstrom, chi = 163.01 +- 0.42
T = 900 K: rms M = 5.917 e*angstrom, chi = 163.72 +- 0.43
relative scatter of variance, 20 draws = 0.308; sqrt(2/N) = 0.316
independent draws for 1 % error = 20000
BOUNDARY CONDITION D = 0 (6 atoms, 300 K)
variance ratio chi_D sampled = 7.988 +- 0.010
chi_D formula = 7.989
TO frequency = 5.05 THz; LO frequency = 22.82 THz
(LO/TO)^2 = 20.457; eps_s/eps_inf = 20.457
NEGLECTED: QUANTUM STATISTICS OF THE POLAR MODE
T = 100 K: hbar*omega/kT = 2.421, variance quantum/classical = 1.447, response ratio = 1.0000
T = 300 K: hbar*omega/kT = 0.807, variance quantum/classical = 1.054, response ratio = 1.0000
T = 900 K: hbar*omega/kT = 0.269, variance quantum/classical = 1.006, response ratio = 1.0000
NEGLECTED: QUARTIC ANHARMONICITY (assumed constant, independent cells)
quartic constant g = 50 eV/angstrom^4 per cell
T = 100 K: rms w harmonic = 0.0464 angstrom, chi factor = 0.932, eps_s = 160.8
T = 300 K: rms w harmonic = 0.0804 angstrom, chi factor = 0.842, eps_s = 146.0
T = 900 K: rms w harmonic = 0.1393 angstrom, chi factor = 0.695, eps_s = 121.9
first-order drop 3 g kT/kappa^2 at 300 K = 0.243
NEGLECTED: SATURATION AND THERMAL EXPANSION
field = 1.0 MV/cm: w = 0.0376 angstrom, lattice P = 14.47 uC/cm2
loss of P by quartic term, without thermal motion = 1.68 %
assumed expansion 2.5e-05 1/K, Gruneisen parameter 3.0
chi change for +300 K by expansion = 3.82 %
PASS
```
